# The Fowler–Nordheim Coefficient of a 2.7 eV Oxide Barrier: a numerical check

```python
# Result under test: tunnelling through a triangular barrier follows exp(-B/F),
#   B = 4 sqrt(2 m) phi^(3/2) / (3 q hbar),
# phi: barrier above the emitting level, m: oxide tunnelling mass, F: oxide field.
# For phi = 2.7 eV and m = 0.42 electron masses, B is about 196 MV/cm.
# Internal units: eV, nm, V/nm (1 V/nm = 10 MV/cm), unless SI is stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

q, hbar, me, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
phi, mass = 2.7, 0.42
field = 0.8
thickness = 50.0
eps_oxide, eps_semi, eps_optical = 3.9, 10.0, 2.15
mass_semi, gap_oxide = 0.33, 9.0
kinetic_unit = hbar**2 / (2 * me * q) * 1e18   # hbar^2/(2 m_e), eV nm^2
h_ox = kinetic_unit / mass


def coefficient(barrier, relative_mass):
    """Closed formula evaluated in SI, returned in V/nm."""
    return (4 * np.sqrt(2 * relative_mass * me) * (barrier * q)**1.5
            / (3 * q * hbar)) * 1e-9


B = coefficient(phi, mass)
b_unit = coefficient(1.0, 1.0)
assert abs(10 * B - 196) < 1.0

# WKB action from its definition, at several fields
for f in (0.4, 0.8, 1.0):
    action = quad(lambda x: 2 * np.sqrt(max(phi - f * x, 0) / h_ox),
                  0, phi / f)[0]
    assert abs(action * f / B - 1) < 1e-6


# Full wave equation, integrated back from an outgoing wave
emitter_energy = 0.1
k_in = np.sqrt(emitter_energy * mass_semi / kinetic_unit)


def transmission(f):
    x_end = (phi + 10.0) / f
    k = np.sqrt((f * x_end - phi) / h_ox)
    dk = f / (2 * h_ox * k)
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - dk / (2 * k)) * psi]
    sol = solve_ivp(lambda x, y: [y[1], (phi - f * x) / h_ox * y[0]],
                    (x_end, 0), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    p, dp = sol.y[:, -1]
    incident = (p + dp * mass_semi / (1j * k_in * mass)) / 2
    return mass_semi / (mass * k_in * abs(incident)**2)


g = np.sqrt(phi / h_ox) * mass_semi / (k_in * mass)
prefactor = 4 * g / (1 + g**2)
T_wave = {f: transmission(f) for f in (0.4, 0.8)}
for f, value in T_wave.items():
    # leading-order asymptotics: the relative error is of order F/B
    assert abs(value / (prefactor * np.exp(-B / f)) - 1) < 0.5 * f / B
slope_wave = -np.log(T_wave[0.4] / T_wave[0.8]) / (1 / 0.4 - 1 / 0.8)
assert abs(slope_wave / B - 1) < 1e-3


# Current density: closed law against an integral over occupied momenta
def current_law(f):
    """Ideal cold-emitter current density in A/cm^2."""
    A = q**3 / (16 * np.pi**2 * hbar * mass * phi * q)
    return A * (f * 1e9)**2 * np.exp(-B / f) * 1e-4


def current_momentum(f, fermi=5.0):
    """Sum q v_x T over a filled Fermi sphere, in A/cm^2."""
    nodes, weights = np.polynomial.legendre.leggauss(500)
    tn, tw = np.polynomial.legendre.leggauss(12)
    kf = np.sqrt(2 * me * fermi * q) / hbar
    kx, wx = kf * (nodes + 1) / 2, kf * weights / 2
    kt_max = np.sqrt(kf**2 - kx**2)
    kt = kt_max[:, None] * (tn + 1) / 2
    area = np.sum(2 * np.pi * kt * tw * kt_max[:, None] / 2, axis=1)
    energy = (hbar * kx)**2 / (2 * me * q)
    barrier = phi + fermi - energy
    prob = np.exp(-4 * barrier**1.5 / (3 * np.sqrt(h_ox) * f))
    total = np.sum(wx * hbar * kx / me * prob * area)
    return 2 * q / (2 * np.pi)**3 * total * 1e-4


ratio_low = current_momentum(0.2) / current_law(0.2)
ratio_main = current_momentum(field) / current_law(field)
assert abs((1 - ratio_low) * B / 0.2 - 1) < 0.05
assert abs(ratio_main - 1) < 1.5 * field / B


# Neglected effects: exponent S(F) and local slope dS/d(1/F)
def local_slope(exponent, f):
    lo, hi = 0.99 * f, 1.01 * f
    return (exponent(lo) - exponent(hi)) / (1 / lo - 1 / hi)


def accumulation_level(f):
    """Lowest level above the surface band edge, one-subband Hartree.

    The wave function vanishes at the oxide (hard wall). With the finite
    2.7 eV barrier the level at 8 MV/cm is about 0.37 eV, not 0.447 eV, and
    the current factor about 130, not 342; the slope hardly changes.
    """
    n, length = 700, 16.0
    dz = length / (n + 1)
    surface_field = eps_oxide * f / eps_semi
    h = kinetic_unit / mass_semi
    z = dz * np.arange(1, n + 1)
    potential = surface_field * 1.5 * (1 - np.exp(-z / 1.5))
    off = -h / dz**2 * np.ones(n - 1)
    old = 0.0
    for _ in range(300):
        e, v = eigh_tridiagonal(2 * h / dz**2 + potential, off,
                                select="i", select_range=(0, 0))
        density = v[:, 0]**2
        enclosed = np.cumsum(density) - density / 2
        remaining = 1 - enclosed
        steps = np.concatenate(([(1 + remaining[0]) / 2],
                                (remaining[1:] + remaining[:-1]) / 2))
        new = surface_field * dz * np.cumsum(steps)
        change = np.max(abs(new - potential))
        potential = 0.5 * potential + 0.5 * new
        if change < 1e-10 and abs(e[0] - old) < 1e-10:
            return e[0]
        old = e[0]
    raise RuntimeError("Hartree iteration did not converge")


def exponent_level(f):
    return coefficient(phi - accumulation_level(f), mass) / f


image_strength = q / (16 * np.pi * eps0 * eps_optical) * 1e9


def exponent_image(f):
    root = np.sqrt(phi**2 - 4 * f * image_strength)
    a, b = (phi - root) / (2 * f), (phi + root) / (2 * f)

    def integrand(t):   # x = a + (b-a) sin^2 t removes end-point roots
        x = a + (b - a) * np.sin(t)**2
        u = max(phi - f * x - image_strength / x, 0)
        return 2 * np.sqrt(u / h_ox) * (b - a) * np.sin(2 * t)
    return quad(integrand, 0, np.pi / 2, epsabs=1e-10)[0]


def exponent_two_band(f):
    return quad(lambda u: 2 * np.sqrt(u * (1 - u / gap_oxide) / h_ox) / f,
                0, phi)[0]


def exponent_thermal(f, temperature):
    kt = const.k * temperature / q
    gain = quad(lambda e: np.exp(-e / kt + B / f
                                 - B / f * (1 - e / phi)**1.5) / kt,
                0, phi, epsabs=1e-11, limit=200)[0]
    return B / f - np.log(gain)


S0 = B / field
E0 = accumulation_level(field)
S_level, slope_level = exponent_level(field), local_slope(exponent_level, field)
assert abs(slope_level / (B * np.sqrt(1 - E0 / phi)) - 1) < 2e-3
level_power = (np.log(accumulation_level(1.1 * field)
                      / accumulation_level(0.9 * field)) / np.log(1.1 / 0.9))
assert abs(level_power - 2 / 3) < 2e-3
S_image, slope_image = exponent_image(field), local_slope(exponent_image, field)
S_band, slope_band = exponent_two_band(field), local_slope(exponent_two_band, field)
for S, slope in ((S_level, slope_level), (S_image, slope_image)):
    assert 1 - S / S0 > 1 - slope / B > 0   # for these two, the slope shifts less than S

# Relative sensitivities by finite differences
power_phi = np.log(coefficient(phi * 1.01, mass) / action / 1.0
                   * action / coefficient(phi * 0.99, mass)) / np.log(1.01 / 0.99)
power_mass = np.log(coefficient(phi, mass * 1.01)
                    / coefficient(phi, mass * 0.99)) / np.log(1.01 / 0.99)
assert abs(power_phi - 1.5) < 1e-8 and abs(power_mass - 0.5) < 1e-8
assert phi / 0.4 < thickness

trap_density = 1e12
trap_field = q * trap_density * 1e4 / (eps_oxide * eps0) * 1e-9
S_trap = B / (field - trap_field)

print(f"barrier: {phi:.2f} eV; oxide mass: {mass:.2f} m_e")
print(f"coefficient for 1 eV and mass 1: {10*b_unit:.3f} MV/cm")
print(f"square root of mass ratio: {np.sqrt(mass):.5f}")
print(f"barrier^(3/2): {phi**1.5:.5f} eV^(3/2)")
print(f"B from formula: {10*B:.2f} MV/cm")
print(f"B from wave-equation slope, 4 to 8 MV/cm: {10*slope_wave:.2f} MV/cm")
print(f"wave test emitter energy: {emitter_energy:.2f} eV")
print(f"wave test emitter mass: {mass_semi:.2f} m_e")
print(f"matching ratio g: {g:.3f}; prefactor: {prefactor:.4f}")
for f, value in T_wave.items():
    print(f"T at {10*f:.0f} MV/cm: wave {value:.4e}, "
          f"asymptotic {prefactor*np.exp(-B/f):.4e}")
print(f"oxide thickness: {thickness:.0f} nm")
for f in (0.4, 0.6, 0.8, 1.0):
    print(f"F={10*f:.0f} MV/cm: V_ox={f*thickness:.0f} V, exit={phi/f:.3f} nm, "
          f"B/F={B/f:.2f}, exp={np.exp(-B/f):.2e}, J={current_law(f):.2e} A/cm2")
print(f"momentum integral / current law at 2 MV/cm: {ratio_low:.4f}")
print(f"momentum integral / current law at 8 MV/cm: {ratio_main:.4f}")
print("Neglected effects at 8 MV/cm, each alone:")
print(f"permittivities: oxide {eps_oxide}, SiC {eps_semi}, optical {eps_optical}")
print(f"hard-wall accumulation level E0: {E0:.3f} eV; field power: {level_power:.4f}")
for name, S, slope in (("hard-wall accumulation level", S_level, slope_level),
                       ("image force", S_image, slope_image),
                       ("two-band oxide, gap 9 eV", S_band, slope_band)):
    print(f"{name}: exponent {S:.2f}, slope {10*slope:.1f} MV/cm, "
          f"current factor {np.exp(S0-S):.3g}")
for temperature in (300, 450):
    S = exponent_thermal(field, temperature)
    slope = local_slope(lambda f: exponent_thermal(f, temperature), field)
    print(f"thermal supply (Maxwell) {temperature} K: current factor {np.exp(S0-S):.2f}, "
          f"slope {10*slope:.1f} MV/cm")
print(f"B for barrier {phi-0.1:.1f} eV: {10*coefficient(phi-0.1, mass):.1f} MV/cm")
print(f"trapped electrons: {trap_density:.0e} cm^-2")
print(f"largest cathode-field drop: {10*trap_field:.3f} MV/cm")
print(f"exponent with that drop: {S_trap:.2f}; "
      f"current factor from exponent: {np.exp(S0-S_trap):.3f}")
print("all good")
```

Running it gives:

```
barrier: 2.70 eV; oxide mass: 0.42 m_e
coefficient for 1 eV and mass 1: 68.309 MV/cm
square root of mass ratio: 0.64807
barrier^(3/2): 4.43655 eV^(3/2)
B from formula: 196.40 MV/cm
B from wave-equation slope, 4 to 8 MV/cm: 196.47 MV/cm
wave test emitter energy: 0.10 eV
wave test emitter mass: 0.33 m_e
matching ratio g: 4.606; prefactor: 0.8294
T at 4 MV/cm: wave 3.9612e-22, asymptotic 3.9317e-22
T at 8 MV/cm: wave 1.8335e-11, asymptotic 1.8058e-11
oxide thickness: 50 nm
F=4 MV/cm: V_ox=20 V, exit=6.750 nm, B/F=49.10, exp=4.74e-22, J=1.03e-14 A/cm2
F=6 MV/cm: V_ox=30 V, exit=4.500 nm, B/F=32.73, exp=6.08e-15, J=2.98e-07 A/cm2
F=8 MV/cm: V_ox=40 V, exit=3.375 nm, B/F=24.55, exp=2.18e-11, J=1.89e-03 A/cm2
F=10 MV/cm: V_ox=50 V, exit=2.700 nm, B/F=19.64, exp=2.95e-09, J=4.01e-01 A/cm2
momentum integral / current law at 2 MV/cm: 0.9900
momentum integral / current law at 8 MV/cm: 0.9624
Neglected effects at 8 MV/cm, each alone:
permittivities: oxide 3.9, SiC 10.0, optical 2.15
hard-wall accumulation level E0: 0.447 eV; field power: 0.6666
hard-wall accumulation level: exponent 18.71, slope 179.4 MV/cm, current factor 342
image force: exponent 21.91, slope 193.8 MV/cm, current factor 14
two-band oxide, gap 9 eV: exponent 22.21, slope 177.6 MV/cm, current factor 10.4
thermal supply (Maxwell) 300 K: current factor 1.54, slope 192.1 MV/cm
thermal supply (Maxwell) 450 K: current factor 2.09, slope 187.8 MV/cm
B for barrier 2.6 eV: 185.6 MV/cm
trapped electrons: 1e+12 cm^-2
largest cathode-field drop: 0.464 MV/cm
exponent with that drop: 26.06; current factor from exponent: 0.221
all good
```
